Dear colleague,

The first-order nuclear-size shift of the 1s level of Pb$^{81+}$ follows from exact two-component (X2C) theory with the decoupling transformation held fixed, whereas the second-order shift contains the response of that transformation. I derive both statements, follow each term through its limits in nuclear size and charge, and give you the numbers for a model lead nucleus.

## Model and scales

I take one electron of mass $m$ obeying the Dirac equation in the static field of a fixed nucleus. Lengths are in units of $\hbar/mc$ = 386 fm, and energies, which include the rest energy, in units of $mc^2$ = 511 keV. The charge enters through $a=Z\alpha$, with $0<a<1$, and I write $\gamma=\sqrt{1-a^2}$. For the nucleus I assume a charge density proportional to $e^{-r/b}/r$. Its root-mean-square radius is $\sqrt6\,b$, and Poisson's equation gives the potential energy $-a(1-e^{-r/b})/r$. If $h$ is the Dirac Hamiltonian of a point charge, the family

$$h(\lambda)=h+\lambda O,\qquad O=\frac ar\,e^{-r/b}\tag{1}$$

leads from the point nucleus at $\lambda=0$ to the extended one at $\lambda=1$.

Dimensional analysis leaves three pure numbers, $a$, $b$ and $\lambda$. The level shift in units of $mc^2$ is a function of these, and I define its coefficients by $\Delta E=\lambda E_1+\lambda^2E_2+\dots$. The nuclear length $b$ can be compared with three others: $a$, where the Coulomb energy equals the rest energy; 1, the reduced Compton wavelength; and $1/a$, the Bohr radius of the ion. For the last comparison I use $\rho=2ab$ and $s=\rho/(1+\rho)$.

With $Z$ = 82 and an assumed root-mean-square radius of 5.5 fm, we have $a$ = 0.598, $\gamma$ = 0.801, $b$ = 0.00581 and $\rho$ = 0.00696. The lead numbers below belong to this model nucleus.

## What the decoupling contributes

My premises are that a gap separates the upper (electronic) branch of the spectrum from the lower (negative-energy) branch, that the small component of each upper-branch spinor is an operator $X$ applied to its large component, and that $X$ is differentiable in $\lambda$. With $R_+=(1+X^\dagger X)^{-1/2}$ and $R_-=(1+XX^\dagger)^{-1/2}$, the unitary operator

$$U=\begin{pmatrix}R_+&-X^\dagger R_-\\XR_+&R_-\end{pmatrix}$$

gives $H=U^\dagger h(\lambda)U=\mathrm{diag}(h_+,h_-)$. Eigenstates of $h_+$ carry the labels $p,q$, those of $h_-$ the label $n$, and their energies are $e_p,e_q,e_n$. Sums include integrals over continua. Since $O$ is spherical, I work in one angular-momentum channel, where the level $p$ is nondegenerate.

Let a dot denote $d/d\lambda$, and define $\tilde O=U^\dagger OU$ and the anti-Hermitian operator $A=U^\dagger\dot U$. The product rule gives $\dot H=\tilde O+[H,A]$. Because $H$ stays block diagonal, the $++$ and $-+$ blocks read

$$\dot h_+=\tilde O_{++}+[h_+,A_{++}],\tag{2}$$

$$A_{-+}h_+-h_-A_{-+}=\tilde O_{-+}.\tag{3}$$

The commutator in (2) has zero expectation value in an eigenstate of $h_+$. The Hellmann–Feynman theorem therefore becomes

$$\dot e_p=\langle p|\tilde O_{++}|p\rangle,\qquad\tilde O_{++}=R_+(O+X^\dagger OX)R_+,\tag{4}$$

where the second form holds for a scalar potential such as (1). At $\lambda=0$ this is $E_1$. You need $X$ and $R_+$ to change the picture of $O$, but neither of their derivatives.

Equation (3) is a Sylvester equation, and the gap makes its solution unique. Multiplying out $U^\dagger\dot U$ shows that its unknown is the response of $X$, since the terms in $\dot R_+$ cancel in this block:

$$A_{-+}=R_-\dot XR_+,\qquad A_{np}=\frac{\tilde O_{np}}{e_p-e_n}.\tag{5}$$

For the second order I differentiate (4). The operator changes by $[\tilde O,A]$, whose $++$ block is $[\tilde O_{++},A_{++}]$ plus $\tilde O_{+-}A_{-+}$ and the adjoint of this product. By (2), the state changes, up to a phase, by $\sum_{q\ne p}|q\rangle\tilde O_{qp}/(e_p-e_q)-A_{++}|p\rangle$. The terms in $A_{++}$ cancel, and $E_2=\ddot e_p/2$ splits as

$$E_2=E_2^++E_2^-,\qquad E_2^+=\sum_{q\ne p}\frac{|\tilde O_{qp}|^2}{e_p-e_q},\qquad E_2^-=\sum_n\frac{|\tilde O_{np}|^2}{e_p-e_n}.\tag{6}$$

If you freeze $U$ at $\lambda=0$ and diagonalise $h_++\lambda\tilde O_{++}$, you obtain $E_2^+$. The remainder $E_2^-=\langle p|\tilde O_{+-}A_{-+}|p\rangle$ is the response term. Its denominators are positive, so freezing $U$ makes the second-order coefficient too low whenever $A_{-+}|p\rangle\ne0$.

## First order: size and charge

Since $U$ is unitary, the matrix elements of $\tilde O$ are those of $O$ between four-component eigenstates. For $s_{1/2}$ states, with large and small radial functions $(P,Q)$ normalised by $\int(P^2+Q^2)\,dr=1$,

$$h=\begin{pmatrix}1-a/r&-\partial_r-1/r\\\partial_r-1/r&-1-a/r\end{pmatrix}.$$

I rotate the pair by a constant angle, $P+iQ=e^{-i\eta/2}(f+ig)$, with $\sin\eta=a$ and $\cos\eta=\gamma$. Acting on $(f,g)$,

$$h-\gamma=\begin{pmatrix}0&L^\dagger\\L&-2(\gamma+a/r)\end{pmatrix},\qquad L=\partial_r-\frac\gamma r+a.\tag{7}$$

The 1s state has energy $\gamma$, $g=0$ and $Lf_0=0$. Hence $f_0=Cr^\gamma e^{-ar}$, with $C^2=(2a)^{2\gamma+1}/\Gamma(2\gamma+1)$, and

$$E_1=\int_0^\infty f_0^2\,O\,dr=\frac{a^2}{\gamma}\,s^{2\gamma}.\tag{8}$$

The small component holds the fraction $\sin^2(\eta/2)=(1-\gamma)/2$ of the density at every radius. That fraction, 9.94 % for lead, is the share of the term $X^\dagger OX$ in $E_1$.

The two regimes of size are

$$E_1=\frac{a^2}{\gamma}\rho^{2\gamma}(1-2\gamma\rho+\dots)\quad(\rho\ll1),\qquad E_1=\frac{a^2}{\gamma}-\frac ab+\dots\quad(\rho\gg1).$$

The logarithmic slope $d\ln E_1/d\ln b=2\gamma/(1+\rho)$ falls to half its initial value at the crossover $\rho=1$. For lead the slope is 1.59, which is the factor that converts a small relative change of radius into the relative change of $E_1$.

The two regimes of charge, at fixed $s$, are

$$E_1=a^2s^2\Big[1+a^2\Big(\frac12+\ln\frac1s\Big)+\dots\Big]\quad(a\to0),$$

$$E_1=\frac1\gamma\Big[1-2\gamma\ln\frac1s+\dots\Big]\quad(\gamma\to0).$$

For $\rho\ll1$ the first begins with $4a^4b^2=\frac23a^4\langle r^2\rangle$, proportional to the mean square nuclear radius. Its expansion parameter is $a^2\ln(1/s)$, so the quadratic law gives way at $a^2\ln(1/s)\approx1$. The power law turns into a logarithm at $2\gamma\ln(1/s)\approx1$. For lead these two parameters are 1.78 and 7.97. Both exceed 1, which places lead between the crossovers, with $E_1$ equal to 9.02 times $a^2s^2$.

## Second order: the total

The sum of both branches follows from the first-order correction $(f_1,g_1)$ to the state. By (7),

$$L^\dagger g_1=(E_1-O)f_0,\qquad Lf_1=2(\gamma+a/r)g_1.$$

Since $L^\dagger g=-(f_0g)'/f_0$, with a prime for $d/dr$, the first equation integrates to

$$g_1=\frac{E_1}{f_0}\big[\Pi(2\gamma,2ar/s)-\Pi(2\gamma+1,2ar)\big],$$

where $\Pi(\nu,x)=\int_0^xt^{\nu-1}e^{-t}dt/\Gamma(\nu)$. I insert both equations in $E_2=\int f_0(O-E_1)f_1\,dr$ and integrate by parts:

$$E_2=-2\int_0^\infty\Big(\gamma+\frac ar\Big)g_1^2\,dr.\tag{9}$$

The total is thus negative for every $a$ and $b$. Its two weights are equal at $r=a/\gamma$, which for lead is 288 fm, against a nuclear length $b$ of 2.25 fm.

**Small nucleus.** For $b\to0$ at fixed $a$, put $r=bt$. The weight $a/r$ then leads, while the second $\Pi$ and the exponential in $f_0$ drop out. One integration by parts, with $\Gamma(\nu)\Pi(\nu,t)=t^\nu\int_0^1u^{\nu-1}e^{-ut}du$, gives

$$\frac{E_2}{E_1}\to-2a^2\Gamma(2\gamma)\int_0^\infty\frac{\Pi(2\gamma,t)^2}{t^{2\gamma+1}}dt=-\frac{2a^2}{\gamma}J,\qquad J=\int_0^1\frac{u^{2\gamma-1}du}{(1+u)^{2\gamma}}.\tag{10}$$

This ratio is independent of $b$: a smaller nucleus does not make the second order smaller relative to the first. If we next let $\gamma\to0$, the end $u\to0$ gives $J\to1/(2\gamma)$, and the ratio grows as $-1/\gamma^2$.

**Weak charge.** For $a\ll1$ and $\rho\ll1$ I keep both weights and set $\gamma=1$. Then $J=\ln2-\frac12$ and $\int_0^\infty\Pi(2,t)^2t^{-2}dt=\frac12$, so that

$$\frac{E_2}{E_1}\simeq-(2\ln2-1)a^2-ab.\tag{11}$$

The two terms cross at $b=(2\ln2-1)a$, on the scale where the Coulomb energy equals the rest energy.

**Large nucleus.** For $\rho\gg1$, $O=a/r-a/b+O(b^{-2})$ across the orbital. The perturbation rescales the charge and adds a constant, so for small $\lambda$

$$e_p(\lambda)=\sqrt{1-a^2(1-\lambda)^2}-\frac{\lambda a}{b}+O(b^{-2}).\tag{12}$$

Hence $E_2=-a^2/(2\gamma^3)$, with no correction of order $1/b$.

## The response at weak charge

Let $a\to0$ at fixed $b$. Within the range of $O$ the 1s spinor becomes a constant large component $\psi(0)$, and the intermediate states become free waves of momentum $k$ and energy $\pm\varepsilon$, with $\varepsilon=\sqrt{1+k^2}$. The Fourier transform of $O$ is $4\pi ab^2/(1+b^2k^2)$, and $E_1=4\pi ab^2|\psi(0)|^2$.

A spinor at rest has the weight $(\varepsilon-1)/(2\varepsilon)$ on the lower branch, where the denominator in (6) is $1+\varepsilon$. Integration over $d^3k/(2\pi)^3$ gives

$$\frac{E_2^-}{E_1}=aG(b),\qquad G(b)=\frac{b^2}{\pi}\int_0^\infty\frac{k^4\,dk}{\varepsilon(\varepsilon+1)^2(1+b^2k^2)^2}.\tag{13}$$

The upper branch has the weight $(\varepsilon+1)/(2\varepsilon)$ and the denominator $1-\varepsilon$. The two quotients of weight and denominator add to $-2/k^2$, whose integral returns the term $-ab$ of (11).

For $b\ll1$ the momenta are of order $1/b$, and I expand $k^2/[\varepsilon(\varepsilon+1)^2]=1/k-2/k^2+\dots$. For $b\gg1$ I use $\int_0^\infty dk/[\varepsilon(\varepsilon+1)^2]=\frac13$, from which the region $k\sim1/b$ removes $3\pi/(16b)$. The results are

$$G=\frac{1-\pi b+\dots}{2\pi}\quad(b\ll1),\qquad G=\frac{1}{3\pi b^2}\Big(1-\frac{9\pi}{16b}+\dots\Big)\quad(b\gg1).$$

The leading terms cross at $b=\sqrt{2/3}$, so the Compton wavelength sets the crossover of the response.

In this limit the response is $G(b)/b$ times the magnitude of the total. The two are equal at $b$ = 0.117, a root-mean-square radius of 111 fm. For $b\ll1$ the factor is $1/(2\pi b)$, and the total is the small difference of two larger terms. For $b\gg1$, still with $\rho\ll1$, it is $1/(3\pi b^3)$. Since $b\propto c$ at a fixed physical radius, the share of the response then vanishes as $c^{-3}$ in the nonrelativistic limit.

## The response for a small nucleus at any charge

For lead I need the other order of limits, $b\to0$ at fixed $a$. The intermediate energies $\omega$ are now of order $1/b$, so the mass terms of $h$ and the 1s energy drop out, and $f_0\to Cr^\gamma$. The function $w=f+ig$ of an intermediate state obeys $rw'=(\gamma+ia)\bar w-i(a+\omega r)w$, where the bar denotes complex conjugation. With $\sigma$ the sign of $\omega$ and $M$ Kummer's function, the regular solution is

$$w=N_\sigma(2|\omega|r)^\gamma e^{-i\omega r}M(\gamma+ia,2\gamma+1,2i\omega r),\qquad N_\sigma=\frac{e^{\sigma\pi a/2}|\Gamma(\gamma+ia)|}{\sqrt\pi\,\Gamma(2\gamma+1)}.$$

This $N_\sigma$ makes $|w|^2\to1/\pi$ at large $r$, which normalises the states to a delta function in energy.

The matrix element in (6) is $\int f_0\,O\,\mathrm{Re}\,w\,dr$. To evaluate it I write $O=a\int_{1/b}^\infty e^{-\mu r}d\mu$ and use the Laplace transform

$$\mathrm{Re}\int_0^\infty r^{2\gamma}e^{-(\mu+i\omega)r}M\,dr=\Gamma(2\gamma+1)\,\frac{\mu\,e^{-2a\arctan(\omega/\mu)}}{(\mu^2+\omega^2)^{\gamma+1}}.$$

The substitutions $\mu=|\omega|\cot t$ and $|\omega|b=\tan\theta$ turn the matrix element into $aCN_\sigma\Gamma(2\gamma+1)(2/|\omega|)^\gamma\,T_\sigma(\theta)$, where

$$T_\sigma(\theta)=\int_0^\theta\cos t\,\sin^{2\gamma-1}t\;e^{-2\sigma at}\,dt.$$

I square this element, divide by $-\omega$ and integrate over each branch. Division by $E_1\to aC^2\Gamma(2\gamma)b^{2\gamma}$ gives $E_2^\sigma/E_1\to K_\sigma$, with

$$K_\sigma=-\sigma a\,\frac{4^\gamma e^{\sigma\pi a}|\Gamma(\gamma+ia)|^2}{\pi\,\Gamma(2\gamma)}\int_0^{\pi/2}\frac{\cos^{2\gamma-1}\theta}{\sin^{2\gamma+1}\theta}\,T_\sigma(\theta)^2\,d\theta.\tag{14}$$

The integral converges at both ends for $\gamma>0$. Each branch therefore contributes in proportion to $b^{2\gamma}$, as $E_1$ does, and the dependence on radius cannot separate the response from the first-order shift in this limit.

For $a\to0$, $T_\sigma\to\frac12\sin^2\theta$ and the integral tends to $\frac18$. Moreover, (14) is a single function of $\sigma a$, whose even part is half the sum $K_++K_-$ given by (10). These two facts fix the expansion

$$K_\pm=\mp\frac{a}{2\pi}-\Big(\ln2-\frac12\Big)a^2+O(a^3).\tag{15}$$

The leading term of $K_-$ agrees with $aG(0)$ from (13). The terms linear in $a$ cancel between the branches. For a small nucleus of weak charge, a frozen decoupling thus gives $E_2/E_1$ the wrong power of the charge, $a$ in place of $a^2$.

The two terms of (15) put the crossover, where the response equals the magnitude of the total, at $a=1/[3\pi(2\ln2-1)]$ = 0.275. At that charge (10) and (14) give 1.03 for the ratio of the two. Lead lies above the crossover, with $K_+$ = −0.342 and $K_-$ = 0.0672; the leading term $a/(2\pi)$ would give 0.0952 for the latter. The sum $K_++K_-$ = −0.274 reproduces (10).

## From small λ to the whole nucleus

For small $\lambda$ the relative correction to the linear shift is $\lambda E_2/E_1$, with $E_2/E_1$ = −0.287 for lead according to (9). A further scale in $\lambda$ comes from the origin. There the potential is $-a(1-\lambda)/r$, and the regular solution has the exponent $\sqrt{1-a^2(1-\lambda)^2}$, with branch points at $\lambda=1\pm1/a$. The nearer one lies at the distance $1/a-1$ from zero, which is less than 1 for $a>\frac12$ and is 0.671 for lead. For $b\to\infty$ this exponent is the energy itself, by (12), and its Taylor series diverges at $\lambda=1$ when $a>\frac12$.

I therefore obtain the shift at $\lambda=1$ by diagonalising (7) with $O$ added. I expand both $f$ and $g$ in the functions $r^\gamma e^{-\zeta_jr}$, with $\zeta_j=2^ja$ and $j=-2,\dots,17$, a basis that contains $f_0$. The lowest upper-branch eigenvalue is $\Delta E$, and because $U$ is unitary it is also the shift given by $h_+$ when the decoupling is redone at $\lambda=1$. A second basis, with $\zeta_j=(9/5)^ja$ and $j=-2,\dots,21$, gives the same shift to within one part in a thousand.

## Numbers for the model of Pb$^{81+}$

A positive entry raises the 1s level and so reduces its binding energy.

| Quantity | Source | Value (eV) |
|---|---|---|
| First order, $E_1$ | (8) | 78.8 |
| Second order, $E_2$ | (9) | −22.6 |
| Second order, small-$b$ ratio times $E_1$ | (10) | −21.6 |
| Its frozen part, $K_+E_1$ | (14) | −26.9 |
| Its response part, $K_-E_1$ | (14) | 5.29 |
| Full shift, $\Delta E$ at $\lambda=1$ | diagonalisation | 64.6 |

The first-order value lies above the full shift by 22 %, and $E_1+E_2$ lies below it by 13 %. If you keep the point-nucleus decoupling and transform $O$ with it, you reproduce $E_1$. To leading order in $b$ your second-order coefficient then comes out too low by 5.3 eV, which is 24 % of the magnitude of that coefficient and 8.2 % of the full shift.